# Klemens linewidth of an optical phonon decaying into two half-frequency phonons

**Q.** A harmonic crystal has normal modes that never decay. What gives an optical phonon a linewidth, and why should that width depend on temperature?

**A.** One cause is the cubic part of the lattice energy, which lets the phonon decay into two others. Let $Q_0$ be the mass-weighted coordinate of an optical mode at the zone centre, with frequency $\omega_0$. Crystal momentum is conserved, so two phonons made from it have wavevectors $\mathbf q$ and $-\mathbf q$. I take both from one branch, so both have frequency $\omega_q$. Counting each pair $\{\mathbf q,-\mathbf q\}$ once, the energy is

$$H=\tfrac12\left(P_0^2+\omega_0^2Q_0^2\right)+\sum_{\rm pairs}\left(|P_q|^2+\omega_q^2|Q_q|^2\right)+\sum_{\rm pairs}\Phi_q\,Q_0Q_qQ_{-q}.$$

Since $Q_{-q}=Q_q^\dagger$, the last term replaces $\omega_q^2$ by $\omega_q^2+\Phi_qQ_0$. The optical displacement modulates the frequency of the other phonons, with slope

$$\frac{d\omega_q}{dQ_0}=\frac{\Phi_q}{2\omega_q}\quad\text{at }Q_0=0.$$

A modulation at $\omega_0\approx2\omega_q$ drives the pair parametrically and takes energy from the optical mode. Temperature enters through the phonons already present in the pair.

**Q.** The product $Q_0Q_qQ_{-q}$ contains many processes. Why keep decay into a pair and drop the rest?

**A.** Write $a$ for the optical phonon and $b_1,b_2$ for those at $\mathbf q,-\mathbf q$:

$$Q_0=\sqrt{\frac{\hbar}{2\omega_0}}\,(a+a^\dagger),\quad Q_q=\sqrt{\frac{\hbar}{2\omega_q}}\,(b_1+b_2^\dagger),\quad Q_{-q}=\sqrt{\frac{\hbar}{2\omega_q}}\,(b_2+b_1^\dagger).$$

Then

$$Q_qQ_{-q}=\frac{\hbar}{2\omega_q}\left(b_1b_2+b_1b_1^\dagger+b_2^\dagger b_2+b_2^\dagger b_1^\dagger\right).$$

Multiply by $a+a^\dagger$. The terms with $b_1b_1^\dagger$ or $b_2^\dagger b_2$ change the unperturbed energy by $\pm\hbar\omega_0$. The terms $ab_1b_2$ and $a^\dagger b_1^\dagger b_2^\dagger$ change it by $\mp\hbar(\omega_0+2\omega_q)$. None of these can conserve energy, so at leading order they give no decay. What remains is

$$V=\sum_{\rm pairs}\hbar g_q\left(a\,b_1^\dagger b_2^\dagger+a^\dagger b_1b_2\right).$$

Collecting the prefactors gives

$$g_q=\frac{\Phi_q}{2\omega_q}\sqrt{\frac{\hbar}{2\omega_0}}=\frac{d\omega_q}{dQ_0}\sqrt{\frac{\hbar}{2\omega_0}}.$$

The coupling is the frequency shift of the final phonon when the optical coordinate is displaced by its zero-point root-mean-square amplitude.

**Q.** Then the decay rate should carry the stimulated-emission factor $(n+1)^2$, one factor $n+1$ for each emitted phonon. Is that the answer?

**A.** It is the factor for the forward process, but relaxation is a net rate. Suppose the optical mode holds $N$ phonons and the pair holds $n_1$ and $n_2$. Since $b^\dagger|n\rangle=\sqrt{n+1}\,|n+1\rangle$ and $b|n\rangle=\sqrt n\,|n-1\rangle$, the squared matrix elements are

$$\begin{aligned}
\text{decay:}&\quad\hbar^2g^2\,N(n_1+1)(n_2+1),\\
\text{recombination:}&\quad\hbar^2g^2\,(N+1)n_1n_2.
\end{aligned}$$

Let $\delta=\omega_0-\omega_1-\omega_2$. First-order amplitudes contain $\int_0^te^{\pm i\delta t'}dt'$, whose squared modulus is

$$F(\delta,t)=\left[\frac{\sin(\delta t/2)}{\delta/2}\right]^2.$$

Decay lowers $N$ by one and recombination raises it by one. The mean change is therefore

$$\Delta N=-g^2F\left[N(n_1+1)(n_2+1)-(N+1)n_1n_2\right].$$

Expand the bracket:

$$N(n_1n_2+n_1+n_2+1)-Nn_1n_2-n_1n_2=N(1+n_1+n_2)-n_1n_2.$$

The products $Nn_1n_2$ cancel. In a thermal state $n_1$ and $n_2$ are independent, and the result is linear in each, so they may be replaced by their means

$$n(\omega)=\frac{1}{e^{\hbar\omega/kT}-1}.$$

For equal frequencies, the coefficient of $N$ is $(n+1)^2-n^2=1+2n$. The 1 is spontaneous decay. Stimulated decay adds $2n+n^2$, and recombination removes $n^2$.

**Q.** For one pair, $F$ oscillates in time. Where does a steady rate come from?

**A.** From a dense band of pairs. With $u=\delta t/2$,

$$\int_{-\infty}^{\infty}F\,d\delta=2t\int_{-\infty}^{\infty}\frac{\sin^2u}{u^2}\,du=2\pi t.$$

As $t$ grows, $F$ narrows around $\delta=0$. If coupling and pair density vary little over its width $\sim1/t$, then $F$ acts as $2\pi t\,\delta_{\rm D}(\delta)$, where $\delta_{\rm D}$ is the Dirac function. The time must be long compared with the inverse width of the band, but short compared with the phonon lifetime. There is room for both only when the coupling is so weak that the linewidth is far smaller than the width of the band. The zero-temperature rate is

$$\Gamma_0=2\pi\sum_{\rm pairs}g_q^2\,\delta_{\rm D}(\omega_0-2\omega_q).$$

The delta function selects $\omega_q=\omega_0/2$. If the branch has no phonon there, $\Gamma_0=0$ and this channel is closed. Symmetry can also close it. In a crystal with an inversion centre, take an optical mode that is odd under inversion. Inversion gives $\omega_q(Q_0)=\omega_{-q}(-Q_0)$ and time reversal gives $\omega_{-q}=\omega_q$, so $d\omega_q/dQ_0=0$ on a nondegenerate branch.

Assume also that the occupations of the final phonons stay near their thermal values. They need not relax quickly for this: when many pairs share the energy of the optical mode, each is disturbed little. The assumption fails if the optical phonons are pumped so strongly that the final modes heat up. The same increment then applies in each successive interval, and

$$\frac{dN}{dt}=-\Gamma_0\left[(1+n_1+n_2)N-n_1n_2\right].$$

**Q.** In equilibrium $dN/dt$ must vanish. Does this equation know the correct equilibrium?

**A.** Set the right side to zero:

$$N_{\rm eq}=\frac{n_1n_2}{1+n_1+n_2}.$$

Let $x_i=e^{\hbar\omega_i/kT}$, so $n_i=1/(x_i-1)$ and $n_i+1=x_in_i$. Then

$$1+n_1+n_2=(n_1+1)(n_2+1)-n_1n_2=(x_1x_2-1)\,n_1n_2.$$

Hence $N_{\rm eq}=1/(x_1x_2-1)=n(\omega_1+\omega_2)$. Energy conservation makes this $n(\omega_0)$, the Planck occupation of the optical mode. The rate equation becomes

$$\frac{dN}{dt}=-\Gamma\,(N-N_{\rm eq}),\qquad\Gamma=\Gamma_0(1+n_1+n_2).$$

Forward and backward events continue in equilibrium and balance. $\Gamma$ measures how fast a departure from that balance dies out.

**Q.** That is the relaxation of a population. A spectrometer sees a line. Why should its width be the same $\Gamma$, and not $\Gamma/2$ or $2\Gamma$?

**A.** The line follows from the amplitude, so I use the Heisenberg equations. Let $B_q=b_1b_2$. From $\dot O=(i/\hbar)[H,O]$,

$$\dot a=-i\omega_0a-i\sum_qg_qB_q,\qquad
\dot B_q=-2i\omega_qB_q-ig_q\,a\,[B_q,B_q^\dagger].$$

With number operators $\hat n_i=b_i^\dagger b_i$, the commutator is

$$[B_q,B_q^\dagger]=(\hat n_1+1)(\hat n_2+1)-\hat n_1\hat n_2=1+\hat n_1+\hat n_2.$$

The stimulated-emission factor appears again, now as an operator. I replace it by its thermal mean $s_q=1+2n(\omega_q)$. This is an assumption about the regime. Many pairs must share the coupling, so that each is disturbed little and the independent fluctuations of their occupations average out in the sum over pairs. It would fail for an optical mode coupled strongly to a few pairs.

Now write $\langle a\rangle=A(t)e^{-i\omega_0t}$ and start with $\langle B_q\rangle=0$. Integrating the second equation gives

$$\langle B_q(t)\rangle=-ig_qs_q\int_0^te^{-2i\omega_q(t-t')}\langle a(t')\rangle\,dt'.$$

Put this into the first equation, with $\tau=t-t'$:

$$\dot A(t)=-\sum_qg_q^2s_q\int_0^te^{i(\omega_0-2\omega_q)\tau}A(t-\tau)\,d\tau.$$

For a broad smooth band, the sum over pairs dies out in $\tau$ before $A$ has changed. So $A(t-\tau)$ becomes $A(t)$ and the upper limit becomes infinite. Using

$$\int_0^\infty e^{i\delta\tau}d\tau=\pi\delta_{\rm D}(\delta)+i\,\mathcal P\frac1\delta,$$

the real part gives

$$\dot A=-\tfrac12\Gamma A,\qquad\tfrac12\Gamma=\pi\sum_qg_q^2s_q\,\delta_{\rm D}(\omega_0-2\omega_q).$$

The principal-value part $\mathcal P$ shifts the frequency slightly, and I absorb it into $\omega_0$. Comparison with $\Gamma_0$ shows that $\Gamma=\Gamma_0(1+2n)$, as in the population calculation.

The response function $\langle[a(t),a^\dagger(0)]\rangle$ obeys the same equation and starts at 1. Its spectrum is

$$\mathrm{Re}\int_0^\infty e^{i(\omega-\omega_0)t-\Gamma t/2}dt=\frac{\Gamma/2}{(\omega-\omega_0)^2+(\Gamma/2)^2}.$$

It falls to half its maximum at $\omega-\omega_0=\pm\Gamma/2$. The full width at half maximum is therefore $\Gamma$, although the amplitude decays at $\Gamma/2$.

**Q.** So what is the temperature law, with every frequency put in?

**A.** Both final phonons have frequency $\omega_0/2$, hence

$$\boxed{\Gamma(T)=\Gamma_0\left[1+\frac{2}{e^{\hbar\omega_0/2kT}-1}\right]=\Gamma_0\coth\frac{\hbar\omega_0}{4kT}}$$

For the second form put $y=\hbar\omega_0/4kT$. The bracket is $(e^{2y}+1)/(e^{2y}-1)$, and multiplying top and bottom by $e^{-y}$ gives $\cosh y/\sinh y$. The formula assumes that $\Gamma_0$ and $\omega_0$ themselves do not change with temperature. I call it the Klemens law, and decay into two phonons of half the frequency the Klemens channel.

**Q.** What do the cold and hot limits say physically?

**A.** When $kT\ll\hbar\omega_0/2$, the occupation is exponentially small:

$$\Gamma\simeq\Gamma_0\left(1+2e^{-\hbar\omega_0/2kT}\right).$$

The width levels off at $\Gamma_0$, because spontaneous decay needs no thermal phonons. The activation energy is $\hbar\omega_0/2$, the energy of one final phonon.

When $kT\gg\hbar\omega_0/4$, use $\coth y=1/y+y/3+\dots$:

$$\Gamma\simeq\Gamma_0\,\frac{4kT}{\hbar\omega_0}\left[1+\frac13\left(\frac{\hbar\omega_0}{4kT}\right)^2\right].$$

The leading width is linear in $T$. Since $g_q^2=(d\omega_q/dQ_0)^2\hbar/2\omega_0$, Planck's constant cancels from it:

$$\Gamma\to\frac{4\pi kT}{\omega_0^2}\sum_{\rm pairs}\left(\frac{d\omega_q}{dQ_0}\right)^2\delta_{\rm D}(\omega_0-2\omega_q).$$

This is classical parametric damping by thermal vibrations. The zero-temperature width, in contrast, is proportional to $\hbar$.

**Q.** Give me numbers, say for a mode like one in hafnia.

**A.** Take $\omega_0=500\ \mathrm{cm^{-1}}$ and $\Gamma_0=5\ \mathrm{cm^{-1}}$. These are rough round parameters in the regime of a Raman-active mode of HfO$_2$, and neither is computed from its force constants. The digits kept below serve to compare formulas within the model, not to predict a measured width. A width in $\mathrm{cm^{-1}}$ is the rate divided by $2\pi c$.

At 300 K a final phonon of $250\ \mathrm{cm^{-1}}$ has

$$\frac{\hbar\omega_0}{2kT}=\frac{1.43878\times250}{300}=1.199,\qquad n=\frac{1}{e^{1.199}-1}=0.4316.$$

The factor is $1+2(0.4316)=1.863$, and the width is $5\times1.863=9.32\ \mathrm{cm^{-1}}$. The population lifetime $1/(2\pi c\,\Gamma)$ is 0.570 ps, compared with 1.062 ps in the cold limit.

| $T$ (K) | $n(\omega_0/2)$ | $\Gamma/\Gamma_0$ | $\Gamma$ (cm$^{-1}$) |
|---:|---:|---:|---:|
| 10 | 0.000 | 1.000 | 5.00 |
| 100 | 0.028 | 1.056 | 5.28 |
| 300 | 0.432 | 1.863 | 9.32 |
| 400 | 0.686 | 2.372 | 11.86 |
| 700 | 1.489 | 3.977 | 19.89 |

From 300 to 400 K the model width grows by 27%. The linear hot limit gives a factor of 1.668 at 300 K, 10% below the full law. At 700 K it gives 3.892, 2% below.

**Q.** Does the subtraction of recombination matter at these temperatures?

**A.** At 300 K, $(n+1)^2=2.0496$ and $n^2=0.1863$, with difference 1.8633. Omitting recombination would overstate the width by 10%. At 700 K the values are 6.1938 and 2.2163, with difference 3.9775, and the overstatement is 56%. In the hot limit $(n+1)^2$ grows as $T^2$, while the net factor grows as $T$.

This factor was also tested without perturbation theory. The test keeps only the resonant coupling $V$, so it does not check the dropping of the other terms. One optical mode and one thermal pair at 300 K were evolved by numerical diagonalization, with $g=0.001$, $\delta=1$ and $t=2.5$ in units where $\hbar=1$. Subtracting the change in $N$ that starts from $N=1$ from the change that starts from $N=0$, and dividing by $g^2F$, gives 1.8633. The formula gives the same digits.

**Q.** You also assumed a broad band of pairs. How broad is broad enough?

**A.** Consider a flat band of sum frequencies of width $W$, centred on $\omega_0$. Let $x=\omega-\omega_0$. The pairs then shift the frequency by an amount that depends on $x$:

$$R(x)=\frac{\Gamma}{2\pi}\,\mathcal P\!\int_{-W/2}^{W/2}\frac{dy}{x-y}
=\frac{\Gamma}{2\pi}\ln\frac{W/2+x}{W/2-x}\simeq\frac{2\Gamma}{\pi W}\,x.$$

The half-maximum condition $|x-R(x)|=\Gamma/2$ gives a full width $\Gamma/(1-2\Gamma/\pi W)$. So for a flat band centred on $\omega_0$ the requirement is $\Gamma\ll W$. In general $\Gamma$ must be small compared with the distance from $\omega_0$ to the nearest edge or sharp feature of the pair density. A flat band $200\ \mathrm{cm^{-1}}$ wide with an edge $20\ \mathrm{cm^{-1}}$ from the line, with the constant shift absorbed into $\omega_0$, widens the line by 9% at 300 K and 29% at 700 K for the parameters above.

For $W=200\ \mathrm{cm^{-1}}$ and the parameters above, this estimate adds 3.1% at 300 K and 6.8% at 700 K. Diagonalizing the optical mode with 1200 pair modes, including the variation of $n$ across the band, gives 9.58 and $21.11\ \mathrm{cm^{-1}}$, which are 2.9% and 6.2% above the Klemens widths. That calculation already contains the thermal mean $s_q$. It therefore checks the elimination of the pairs and the width of the line, but not the replacement of the operator by its mean.

The same band fixes the size of the coupling. With $M$ equally coupled pairs, the density is $M/W$ and $\Gamma_0=2\pi g^2M/W$. Hence

$$g\sqrt M=\sqrt{\frac{\Gamma_0W}{2\pi}}=\sqrt{\frac{5\times200}{2\pi}}=12.6\ \mathrm{cm^{-1}}.$$

This is shared among all pairs, so each single coupling falls as $1/\sqrt M$.

**Q.** Why must the two phonons share the energy equally? Hafnia has many branches.

**A.** They need not. For frequencies $\omega_1+\omega_2=\omega_0$, the derivation of the rate gives $1+n(\omega_1)+n(\omega_2)$. The equal split has the weakest thermal growth at fixed $\Gamma_0$ and $T$. To see this, write $n(\omega)=\sum_{m\ge1}e^{-m\hbar\omega/kT}$. Every term is convex in $\omega$, so the mean of $n(\omega_1)$ and $n(\omega_2)$ is at least $n(\omega_0/2)$.

A split into 150 and $350\ \mathrm{cm^{-1}}$ with the same $\Gamma_0$ gives $10.89\ \mathrm{cm^{-1}}$ at 300 K, 17% above the equal split. At 700 K it gives $23.59\ \mathrm{cm^{-1}}$, 19% above. The excess is nearly the same at both temperatures, so a fit with free $\Gamma_0$ would absorb most of it by raising $\Gamma_0$ by about 18%. A good fit of the Klemens law to such hot data alone is thus weak evidence that the final phonons really have half the frequency.

**Q.** Could the optical phonon absorb a thermal phonon instead of splitting?

**A.** Yes, if another branch takes part. Let it absorb a phonon $\omega_1$ and make one at $\omega_2=\omega_0+\omega_1$. Loss minus gain is proportional to

$$Nn_1(n_2+1)-(N+1)(n_1+1)n_2=N(n_1-n_2)-(n_1+1)n_2.$$

The width factor is $n_1-n_2$, which vanishes at $T=0$. For $500+200\to700\ \mathrm{cm^{-1}}$, with a weight assumed equal to $\Gamma_0$, the added width is $2.93\ \mathrm{cm^{-1}}$ at 300 K and $8.28\ \mathrm{cm^{-1}}$ at 700 K. These are 31% and 42% of the Klemens width. The weight is a guess, but a channel invisible in the cold width can clearly matter when hot.

**Q.** And higher anharmonic terms?

**A.** Quartic coupling allows decay into three phonons. If each has frequency $\omega_0/3$ and occupation $n$, the net factor is

$$(n+1)^3-n^3=1+3n+3n^2.$$

It grows as $T^2$ when hot. With an assumed zero-temperature width of 5% of $\Gamma_0$, or $0.25\ \mathrm{cm^{-1}}$, it contributes $1.36\ \mathrm{cm^{-1}}$ at 300 K and $6.58\ \mathrm{cm^{-1}}$ at 700 K. The latter is a third of the Klemens width, so an upward curvature that persists at high temperature can signal this process. The Klemens law itself curves upward, but its curvature dies out as $T^{-3}$. With these parameters it is comparable to that of the quartic term at 300 K and about 15 times smaller at 700 K. Softening changes the thermal factor little: lowering $\omega_0$ by 2% at fixed $\Gamma_0$ raises the factor by 1.6% at 300 K and by 2.0% at 700 K. It can change $\Gamma_0$ much more, because it moves $\omega_0$ through the pair density. For a simple-cubic pair band $200\ \mathrm{cm^{-1}}$ wide with constant coupling, a shift of $10\ \mathrm{cm^{-1}}$ relative to the band leaves $\Gamma_0$ unchanged at the centre but changes it by tens of percent on the flanks.

**Q.** How far can I trust any of this for a real ferroelectric film?

**A.** As a description of one decay channel, not as a prediction of the measured width. A ferroelectric hafnia film can be polycrystalline and can contain several phases, defects and strained grains. The model has a perfect crystal and a single channel. Static disorder breaks the first assumption. If it contributes a temperature-independent Lorentzian of width $\Gamma_d$, its exponential decay multiplies that of the phonon in time, so the widths add:

$$\Gamma_{\rm total}=\Gamma_d+\Gamma_0\coth\frac{\hbar\omega_0}{4kT}.$$

An assumed $\Gamma_d=5\ \mathrm{cm^{-1}}$ raises the 300 K width from 9.32 to $14.32\ \mathrm{cm^{-1}}$, or by 54%. The ratio to the cold width then falls from 1.863 to 1.432. Disorder in a given film may be weaker or stronger than this, and a spread of local frequencies need not give a Lorentzian.

To separate the contributions, measure from well below 100 K, where the model's thermal part is small, up to the temperature of use, and correct for instrumental broadening. Even then the cold width gives the sum $\Gamma_0+\Gamma_d$. The thermal rise can separate the two if the Klemens channel dominates, and the estimates above show how other channels could imitate a larger $\Gamma_0$.

## Computed results

```
Optical frequency w0 (rough, HfO2 regime): 500 cm^-1
Frequency of each final phonon: 250 cm^-1
Zero-temperature width Gamma0 (rough): 5.0 cm^-1
hc/k: 1.43878 K per cm^-1
Assumed width of pair band: 200 cm^-1
Root-sum-square pair coupling: 12.62 cm^-1
T (K) | n(w0/2) | factor | Gamma (cm^-1) | lifetime 1/rate (ps)
  10 | 0.0000 | 1.0000 | 5.00 | 1.062
 100 | 0.0282 | 1.0564 | 5.28 | 1.005
 200 | 0.1984 | 1.3968 | 6.98 | 0.760
 300 | 0.4316 | 1.8633 | 9.32 | 0.570
 400 | 0.6860 | 2.3720 | 11.86 | 0.448
 700 | 1.4887 | 3.9775 | 19.89 | 0.267
Factor at 300 K from exact one-pair dynamics: 1.8633
Band model, Gamma0 = 1 cm^-1, 0 K: FWHM 1.0032 cm^-1
Band model, Gamma0 = 1 cm^-1, 300 K: FWHM 1.8737 cm^-1
Band model, Gamma0 = 1 cm^-1, 700 K: FWHM 4.0244 cm^-1
--- At 300 K ---
Stimulated decay (n+1)^2: 2.0496
Recombination n^2: 0.1863
Hot-limit factor 4kT/(hbar w0): 1.6681
Width if split 150+350 cm^-1: 10.89 cm^-1 (+16.9 %)
Up-conversion 500+200->700, weight Gamma0: 2.93 cm^-1
Four-phonon decay, 5 % of Gamma0 at T=0: 1.36 cm^-1
Effect of 2 % softening: +1.63 %
Width with finite pair band: 9.58 cm^-1 (+2.9 %)
Gamma(T)/Gamma(0) with 5 cm^-1 Lorentzian disorder: 1.432
--- At 700 K ---
Stimulated decay (n+1)^2: 6.1938
Recombination n^2: 2.2163
Hot-limit factor 4kT/(hbar w0): 3.8922
Width if split 150+350 cm^-1: 23.59 cm^-1 (+18.6 %)
Up-conversion 500+200->700, weight Gamma0: 8.28 cm^-1
Four-phonon decay, 5 % of Gamma0 at T=0: 6.58 cm^-1
Effect of 2 % softening: +1.95 %
Width with finite pair band: 21.11 cm^-1 (+6.2 %)
Gamma(T)/Gamma(0) with 5 cm^-1 Lorentzian disorder: 2.489
```
